# Tyablikov ordering temperatures for several sublattices near the transition: verification in Python

```python
"""Tyablikov (RPA) ordering temperature of a two-sublattice Heisenberg magnet.

Result under test: for H = -sum_pairs J_ij S_i.S_j the transition obeys
    k_B T_c = C_a / g_a   for every sublattice a,   C_a = S_a (S_a + 1) / 3,
    g_a = average over q of [P(q)^-1]_aa,  P(q) = diag(Lambda) - J(q),
    Lambda_a = sum_c J_ac(0) x_c / x_a,    x = ratios of sublattice moments.
P(q)^-1 has a 1/q^2 pole at q = 0, which is subtracted and averaged exactly.
Lattice: CsCl structure, lattice constant 1. Energies: millihartree (mHa).
bond = [[J_AA, J_AB], [J_AB, J_BB]], nearest like and nearest unlike sites.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import root
from scipy.special import gamma, i0e

KELVIN_PER_MHA = 1e-3 * constants.physical_constants[
    "hartree-kelvin relationship"][0]
# Exact zone average of 1 / [2 sum_i (1 - cos q_i)], with t = u^2
WATSON = quad(lambda u: 2 * u * i0e(2 * u * u) ** 3, 0, np.inf,
              epsabs=1e-12, epsrel=1e-12, limit=400)[0]


def exchange_fourier(q, bond):
    """J(q) for an array of wave vectors of shape (n, 3)."""
    like = 2 * np.cos(q).sum(axis=1)
    unlike = 8 * np.cos(q / 2).prod(axis=1)
    jq = np.empty((len(q), 2, 2))
    jq[:, 0, 0] = bond[0, 0] * like
    jq[:, 1, 1] = bond[1, 1] * like
    jq[:, 0, 1] = jq[:, 1, 0] = bond[0, 1] * unlike
    return jq


def offset_mesh(size):
    """Octant of a size^3 mesh that avoids q = 0 (integrands are even)."""
    line = 2 * np.pi * (np.arange(size // 2) + 0.5) / size
    return np.stack(np.meshgrid(line, line, line, indexing="ij"),
                    axis=-1).reshape(-1, 3)


def stiffness_matrix(x, j_zero, jq):
    return np.diag(j_zero @ x / x) - jq


class Mesh:
    def __init__(self, size, bond):
        self.q = offset_mesh(size)
        self.bond = bond
        self.jq = exchange_fourier(self.q, bond)
        self.j_zero = exchange_fourier(np.zeros((1, 3)), bond)[0]
        self.w = 1 / (2 * (1 - np.cos(self.q)).sum(axis=1))

    def averages(self, x, subtract=True):
        p = stiffness_matrix(x, self.j_zero, self.jq)
        g = np.einsum("naa->na", np.linalg.inv(p)).mean(axis=0)
        if subtract:
            pole = x**2 / (x @ self.bond @ x)
            g = g + pole * (WATSON - self.w.mean())
        return g


def solve_tc(mesh, c, subtract=True, start=1.0):
    """Damped iteration; returns T_c, moment ratios and the history."""
    x = np.array([1.0, start * np.sign(mesh.bond[0, 1])])
    history = []
    for _ in range(200):
        t = c / mesh.averages(x, subtract)
        assert np.all(t > 0)
        history.append((t[0], t[1], x[1]))
        if abs(t[0] / t[1] - 1) < 1e-11:
            return t.mean(), x, history
        x = x * np.sqrt(t)
        x = x / x[0]
    raise AssertionError("iteration did not converge")


def site_moment(spin, phi):
    """Moment from level weights p_(m+1)/p_m = (1 + phi)/phi."""
    levels = np.arange(-spin, spin + 1)
    weights = np.exp(levels * np.log1p(1 / phi))
    return (levels * weights).sum() / weights.sum()


def callen(spin, phi):
    k = int(round(2 * spin + 1))
    top = (spin - phi) * (1 + phi)**k + (spin + 1 + phi) * phi**k
    return top / ((1 + phi)**k - phi**k)


def finite_t_residual(unknown, moment_a, mesh, spins):
    ratio, temperature = unknown
    m = moment_a * np.array([1.0, ratio])
    n = np.diag(mesh.j_zero @ m) - m[:, None] * mesh.jq
    energy, vec = np.linalg.eig(n)
    occupation = 1 / np.expm1(energy / temperature)
    phi = np.einsum("nai,ni,nia->na", vec, occupation,
                    np.linalg.inv(vec)).real.mean(axis=0)
    return [site_moment(s, f) / mm - 1 for s, f, mm in zip(spins, phi, m)]


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), plus


spins = np.array([2.5, 1.0])
c = spins * (spins + 1) / 3
ferri = np.array([[0.02, -0.05], [-0.05, -0.01]])
ferro = np.array([[0.02, 0.05], [0.05, -0.01]])

# Equation of motion of one bond, by explicit matrices
za, pa = spin_matrices(spins[0])
zb, pb = spin_matrices(spins[1])
ea, eb = np.eye(len(za)), np.eye(len(zb))
za, pa = np.kron(za, eb), np.kron(pa, eb)
zb, pb = np.kron(ea, zb), np.kron(ea, pb)
h = -(za @ zb + 0.5 * (pa @ pb.T + pa.T @ pb))
assert np.allclose(pa @ h - h @ pa, zb @ pa - za @ pb, atol=1e-12)

# Callen's closed formula against the level sum, both moment directions
for spin in (0.5, 1.0, 2.5):
    for phi in (0.3, 2.0, -1.4, -5.0):
        assert abs(callen(spin, phi) - site_moment(spin, phi)) < 1e-10

# Mesh convergence with and without removal of the pole
sizes = (16, 32, 64)
meshes = {size: Mesh(size, ferri) for size in sizes}
raw = [solve_tc(meshes[s], c, subtract=False)[0] for s in sizes]
results = [solve_tc(meshes[s], c) for s in sizes]
sub = [r[0] for r in results]
raw_ratio = (raw[1] - raw[0]) / (raw[2] - raw[1])
sub_ratio = (sub[1] - sub[0]) / (sub[2] - sub[1])
assert 1.8 < raw_ratio < 2.2      # error proportional to 1/L
assert 6.0 < sub_ratio < 10.0     # error proportional to 1/L^3
tc = sub[2] + (sub[2] - sub[1]) / 7
assert abs(raw[2] + (raw[2] - raw[1]) - tc) < 2e-3 * tc
x, history = results[2][1], results[2][2]

# Independence of the starting ratio
for start in (0.1, 2.0):
    assert abs(solve_tc(meshes[16], c, start=start)[0] - sub[0]) < 1e-9

# Pole residue in a general direction, and stability away from q = 0
pole_d = x @ ferri @ x
j_zero = meshes[64].j_zero
q_small = 1e-3 * np.array([[1.0, 2.0, -3.0]])
p_small = stiffness_matrix(x, j_zero, exchange_fourier(q_small, ferri))[0]
residue = np.linalg.inv(p_small) * (q_small**2).sum() * pole_d
assert np.allclose(residue, np.outer(x, x), atol=1e-4)
p_mesh = stiffness_matrix(x, j_zero, meshes[64].jq)
assert np.linalg.eigvalsh(p_mesh).min() > 0

# Spectrum of N = M P: real, with the signs of the moments
energies = np.linalg.eigvals(x[:, None] * p_mesh)
assert np.abs(np.imag(energies)).max() < 1e-10
energies = np.sort(np.real(energies), axis=1)
assert np.all(energies[:, 0] < 0) and np.all(energies[:, 1] > 0)
x_ferro = np.abs(x)
mesh_ferro = Mesh(16, ferro)
p_ferro = stiffness_matrix(x_ferro, mesh_ferro.j_zero, mesh_ferro.jq)
e_ferro = np.linalg.eigvals(x_ferro[:, None] * p_ferro)
assert np.abs(np.imag(e_ferro)).max() < 1e-10 and np.real(e_ferro).min() > 0
n_zero = x_ferro[:, None] * stiffness_matrix(
    x_ferro, mesh_ferro.j_zero, mesh_ferro.j_zero)
spurious = np.linalg.eigvalsh((n_zero + n_zero.T) / 2)[0]
true_zero = np.abs(np.linalg.eigvals(n_zero)).min()
assert true_zero < 1e-10 and spurious < -1e-3

# Mean-field temperature is an upper bound here
tc_mf = np.linalg.eigvals(c[:, None] * j_zero).real.max()
assert tc < tc_mf

# Closed form when only unlike sites are coupled, with unequal spins
only_ab = np.array([[0.0, 0.05], [0.05, 0.0]])
mesh_ab = {s: Mesh(s, only_ab) for s in (32, 64)}
t32, t64 = (solve_tc(mesh_ab[s], c)[0] for s in (32, 64))
tc_ab = t64 + (t64 - t32) / 7
watson_bcc = gamma(0.25)**4 / (4 * np.pi**3)
tc_ab_closed = 8 * 0.05 * np.sqrt(c[0] * c[1]) / watson_bcc
assert abs(tc_ab / tc_ab_closed - 1) < 1e-5
# Undamped update returns to its start after two steps
cycle = [1.0]
for _ in range(2):
    trial = np.array([1.0, cycle[-1]])
    t = c / mesh_ab[32].averages(trial)
    cycle.append(cycle[-1] * t[1] / t[0])
assert abs(cycle[2] - cycle[0]) < 1e-9 and abs(cycle[1] - 1) > 0.1

# Full finite-temperature equations on a small mesh, both signs of J_AB
moments = (0.05, 0.1, 0.5, 1.0, 1.5, 2.0)
full = {}
for name, bond in (("ferri", ferri), ("ferro", ferro)):
    small = Mesh(8, bond)
    tc_small, x_small, _ = solve_tc(small, c, subtract=False)
    guess = np.array([x_small[1], tc_small])
    table = {}
    for moment in moments:
        sol = root(finite_t_residual, guess, args=(moment, small, spins),
                   tol=1e-12)
        assert np.abs(finite_t_residual(sol.x, moment, small,
                                        spins)).max() < 1e-8
        guess = sol.x
        table[moment] = sol.x
    limit = (4 * table[0.05][1] - table[0.1][1]) / 3
    assert abs(limit / tc_small - 1) < 1e-5
    drop = (tc_small - table[0.1][1]) / (tc_small - table[0.05][1])
    assert abs(drop - 4) < 0.05       # T_c - T proportional to m^2
    assert abs(table[0.05][0] / x_small[1] - 1) < 1e-2
    full[name] = (tc_small, limit, drop, table)
assert abs(full["ferri"][1] / full["ferro"][1] - 1) < 1e-5
assert abs(full["ferri"][3][2.0][1] / full["ferro"][3][2.0][1] - 1) > 1e-4

print(f"spins S_A, S_B: {spins[0]}, {spins[1]}")
print(f"C_A, C_B: {c[0]:.6f}, {c[1]:.6f}")
print(f"J_AA, J_AB, J_BB: {ferri[0,0]}, {ferri[0,1]}, {ferri[1,1]} mHa")
print(f"J_AA(0), J_AB(0), J_BB(0): {j_zero[0,0]:.3f}, {j_zero[0,1]:.3f}, "
      f"{j_zero[1,1]:.3f} mHa")
print(f"W (exact average of w): {WATSON:.8f}")
print("iteration at L=64: step, T_A (mHa), T_B (mHa), x_B/x_A")
for step, row in enumerate(history[:6]):
    print(f"  {step}  {row[0]:.6f}  {row[1]:.6f}  {row[2]:.6f}")
print(f"steps until T_A and T_B agree to 1e-11: {len(history) - 1}")
print(f"converged x_B/x_A: {x[1]:.6f}")
lam = j_zero @ x / x
g = meshes[64].averages(x)
print(f"Lambda_A, Lambda_B: {lam[0]:.6f}, {lam[1]:.6f} mHa")
print(f"g_A, g_B: {g[0]:.6f}, {g[1]:.6f} 1/mHa")
print(f"pole strength D (x_A=1): {pole_d:.6f} mHa")
share = x**2 * WATSON / pole_d / g
print(f"pole term / g for A, B: {share[0]:.4f}, {share[1]:.4f}")
print("mesh L, k_B T_c raw, k_B T_c with pole removed (mHa)")
for size, a, b in zip(sizes, raw, sub):
    print(f"  {size}  {a:.7f}  {b:.7f}")
print(f"ratio of successive changes, raw: {raw_ratio:.3f}")
print(f"ratio of successive changes, pole removed: {sub_ratio:.3f}")
print(f"k_B T_c extrapolated: {tc:.6f} mHa")
print(f"T_c: {tc * KELVIN_PER_MHA:.2f} K")
print(f"mean-field k_B T_c: {tc_mf:.6f} mHa")
print(f"mean-field T_c: {tc_mf * KELVIN_PER_MHA:.2f} K")
print(f"T_c / mean-field T_c: {tc / tc_mf:.5f}")
print(f"ferromagnet, q=0, lowest eigenvalue of Hermitian part of N "
      f"(x_A=1): {spurious:.5f} mHa")
print(f"only J_AB=0.05 mHa: k_B T_c numeric {tc_ab:.7f}, "
      f"closed {tc_ab_closed:.7f} mHa")
print(f"W_bcc: {watson_bcc:.7f}")
print(f"undamped x_B/x_A, only J_AB: {cycle[0]:.5f}, {cycle[1]:.5f}, "
      f"{cycle[2]:.5f}")
for name in ("ferri", "ferro"):
    tc_small, limit, drop, table = full[name]
    print(f"{name}, L=8 raw mesh: linearized k_B T_c {tc_small:.7f} mHa")
    print(f"  full equations extrapolated to m=0: {limit:.7f} mHa")
    print(f"  (T_c-T at m_A=0.1)/(T_c-T at m_A=0.05): {drop:.4f}")
    for moment in (0.1, 1.0, 2.0):
        ratio, temp = table[moment]
        print(f"  m_A={moment}: m_B={ratio * moment:.5f}, "
              f"k_B T={temp:.6f} mHa")
print("all assertions hold")
```

Printed output:

```
spins S_A, S_B: 2.5, 1.0
C_A, C_B: 2.916667, 0.666667
J_AA, J_AB, J_BB: 0.02, -0.05, -0.01 mHa
J_AA(0), J_AB(0), J_BB(0): 0.120, -0.400, -0.060 mHa
W (exact average of w): 0.25273101
iteration at L=64: step, T_A (mHa), T_B (mHa), x_B/x_A
  0  1.051740  0.171496  -1.000000
  1  0.574595  0.495496  -0.403806
  2  0.550799  0.538890  -0.374983
  3  0.547427  0.545598  -0.370907
  4  0.546914  0.546632  -0.370287
  5  0.546835  0.546791  -0.370191
steps until T_A and T_B agree to 1e-11: 14
converged x_B/x_A: -0.370174
Lambda_A, Lambda_B: 0.268070, 1.020573 mHa
g_A, g_B: 5.333865, 1.219169 1/mHa
pole strength D (x_A=1): 0.055647 mHa
pole term / g for A, B: 0.8515, 0.5105
mesh L, k_B T_c raw, k_B T_c with pole removed (mHa)
  16  0.5610823  0.5467748
  32  0.5538575  0.5468155
  64  0.5503163  0.5468205
ratio of successive changes, raw: 2.040
ratio of successive changes, pole removed: 8.053
k_B T_c extrapolated: 0.546821 mHa
T_c: 172.67 K
mean-field k_B T_c: 0.745877 mHa
mean-field T_c: 235.53 K
T_c / mean-field T_c: 0.73312
ferromagnet, q=0, lowest eigenvalue of Hermitian part of N (x_A=1): -0.02756 mHa
only J_AB=0.05 mHa: k_B T_c numeric 0.4003530, closed 0.4003530 mHa
W_bcc: 1.3932039
undamped x_B/x_A, only J_AB: 1.00000, 0.22857, 1.00000
ferri, L=8 raw mesh: linearized k_B T_c 0.5761332 mHa
  full equations extrapolated to m=0: 0.5761333 mHa
  (T_c-T at m_A=0.1)/(T_c-T at m_A=0.05): 4.0015
  m_A=0.1: m_B=-0.03648, k_B T=0.575736 mHa
  m_A=1.0: m_B=-0.36970, k_B T=0.534190 mHa
  m_A=2.0: m_B=-0.77900, k_B T=0.363680 mHa
ferro, L=8 raw mesh: linearized k_B T_c 0.5761332 mHa
  full equations extrapolated to m=0: 0.5761333 mHa
  (T_c-T at m_A=0.1)/(T_c-T at m_A=0.05): 4.0015
  m_A=0.1: m_B=0.03648, k_B T=0.575736 mHa
  m_A=1.0: m_B=0.36971, k_B T=0.534208 mHa
  m_A=2.0: m_B=0.77987, k_B T=0.364504 mHa
all assertions hold
```
